# Mask thickness for one ten-thousandth transmission of a Gaussian implant: a numerical check

```python
# Result under test: a Gaussian implant with projected range Rp and straggle s
# (standard deviation), both in the mask material, transmits the fraction
#   T(d) = erfc((d - Rp)/(s sqrt(2)))/2
# through a mask of thickness d. T = 1e-4 needs d = Rp + z s with z = 3.719.
# phi(t) is the standard normal density; lengths are in nm, doses in cm^-2.
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv

TARGET = 1e-4


def phi(t):
    return np.exp(-t * t / 2) / np.sqrt(2 * np.pi)


def profile(x, Rp, s):
    """Stopped ions per nm of depth, per incident ion."""
    return np.exp(-(x - Rp)**2 / (2 * s**2)) / (np.sqrt(2 * np.pi) * s)


def transmitted_by_quadrature(d, Rp, s):
    return quad(profile, d, d + 12 * s, args=(Rp, s),
                epsabs=0, epsrel=1e-10, limit=200)[0]


def transmitted(d, Rp, s):
    return erfc((d - Rp) / (s * np.sqrt(2))) / 2


def margin(T):
    """Mask thickness beyond Rp, in straggles, for transmission T."""
    return np.sqrt(2) * erfcinv(2 * T)


z = margin(TARGET)

# Threshold found from the depth profile itself, for unrelated masks
for Rp_test, s_test in [(300.0, 70.0), (60.0, 22.0), (1200.0, 130.0)]:
    total = quad(profile, Rp_test - 12 * s_test, Rp_test + 12 * s_test,
                 args=(Rp_test, s_test), points=[Rp_test])[0]
    assert abs(total - 1) < 1e-8
    d_root = brentq(
        lambda d: np.log(transmitted_by_quadrature(d, Rp_test, s_test)
                         / TARGET),
        Rp_test + s_test, Rp_test + 6 * s_test, xtol=1e-9)
    assert abs((d_root - Rp_test) / s_test - z) < 1e-6
assert round(z, 2) == 3.72

# Other transmission targets, checked by quadrature
targets = [1e-2, 1e-3, 1e-4, 1e-5]
for T in targets:
    assert abs(transmitted_by_quadrature(margin(T), 0, 1) / T - 1) < 1e-7


# Elementary bounds on the tail and their exact remainder
def upper_bound(t):
    return phi(t) * (1 / t - 1 / t**3 + 3 / t**5)


def lower_bound(t):
    return upper_bound(t) - 15 * phi(t) / t**7


for t in (2.5, 3.715, 3.725, 5.0):
    tail = transmitted_by_quadrature(t, 0, 1)
    remainder = 15 * quad(lambda u: phi(u) / u**6, t, t + 12,
                          epsabs=0, epsrel=1e-10, limit=200)[0]
    assert abs((upper_bound(t) - remainder) / tail - 1) < 1e-8
    assert lower_bound(t) < tail < upper_bound(t)
assert lower_bound(3.715) > TARGET > upper_bound(3.725)

# Worked example: rough values for boron near 100 keV in silicon dioxide
Rp, s, dose = 300.0, 70.0, 1e14
d = Rp + z * s
cm_per_nm = 1e-7
peak = dose * profile(Rp, Rp, s) / cm_per_nm
interface = dose * profile(d, Rp, s) / cm_per_nm
h = 0.01
slope = (np.log(transmitted_by_quadrature(d + h, Rp, s))
         - np.log(transmitted_by_quadrature(d - h, Rp, s))) / (2 * h)
slope_formula = -phi(z) / (s * TARGET)
assert abs(slope / slope_formula - 1) < 1e-5
z_conc = np.sqrt(2 * np.log(1e4))
d_conc = Rp + z_conc * s
assert abs(profile(d_conc, Rp, s) / profile(Rp, Rp, s) / 1e-4 - 1) < 1e-9
T_conc = transmitted_by_quadrature(d_conc, Rp, s)
assert T_conc < TARGET

# Neglected effects: surface cut and parameter errors
above_surface = quad(profile, -12 * s, 0, args=(Rp, s), epsabs=0)[0]
T_cut = transmitted_by_quadrature(d, Rp, s) / (1 - above_surface)
T_thin = transmitted_by_quadrature(0.95 * d, Rp, s)
T_deep = transmitted_by_quadrature(d, 1.05 * Rp, s)
T_wide = transmitted_by_quadrature(d, Rp, 1.1 * s)
assert abs(T_cut / TARGET - 1) < 1e-3
assert min(T_thin, T_deep, T_wide) > TARGET


def pearson_tail(skew, kurt):
    """Tail integral of a Pearson IV density, zero mean, unit variance."""
    A = 10 * kurt - 12 * skew**2 - 18
    a = -skew * (kurt + 3) / A
    b0 = -(4 * kurt - 3 * skew**2) / A
    b2 = -(2 * kurt - 3 * skew**2 - 6) / A
    assert a * a < 4 * b0 * b2          # type IV: no pole on the real axis
    y = np.linspace(-40, 40, 400001)
    log_f = cumulative_trapezoid((y - a) / (b0 + a * y + b2 * y * y), y,
                                 initial=0)
    f = np.exp(log_f - log_f.max())
    f /= trapezoid(f, y)
    moments = [trapezoid(f * y**k, y) for k in (1, 2, 3, 4)]
    assert np.allclose(moments, [0, 1, skew, kurt], atol=2e-3)
    # sum from the deep end so that small tails keep their precision
    tail = -cumulative_trapezoid(f[::-1], y[::-1], initial=0)[::-1]
    return y, tail


shapes = []
for skew, kurt in [(-1.0, 5.2), (0.5, 3.8)]:
    y, tail = pearson_tail(skew, kurt)
    T_shape = np.interp(z, y, tail)
    z_shape = np.interp(TARGET, tail[::-1], y[::-1])
    shapes.append((skew, kurt, T_shape, z_shape, Rp + z_shape * s))
assert shapes[0][2] < TARGET < shapes[1][2]

# Stray dose beside a wide open window, summed over narrow source strips
s_lat = 80.0
reach = z * s_lat
strip = 0.5
sources = -(np.arange(2000) + 0.5) * strip
stray = np.sum(profile(reach - sources, 0, s_lat)) * strip
assert abs(stray / TARGET - 1) < 1e-3

print(f"Margin z for T = 1e-4: {z:.4f} straggles")
for T in targets:
    print(f"Margin for T = {T:.0e}: {margin(T):.3f} straggles")
print(f"Lower bound on T at z = 3.715: {lower_bound(3.715):.4e}")
print(f"Upper bound on T at z = 3.725: {upper_bound(3.725):.4e}")
print(f"T at z = 3.72: {transmitted_by_quadrature(3.72, 0, 1):.4e}")
print(f"Projected range in mask (rough input): {Rp:.0f} nm")
print(f"Straggle in mask (rough input): {s:.0f} nm")
print(f"Implanted dose (input): {dose:.1e} cm^-2")
print(f"Margin beyond projected range: {z * s:.1f} nm")
print(f"Minimum mask thickness: {d:.1f} nm = {d / 1000:.3f} um")
print(f"Transmitted dose: "
      f"{dose * transmitted_by_quadrature(d, Rp, s):.2e} cm^-2")
print(f"Peak concentration in mask: {peak:.2e} cm^-3")
print(f"Concentration at back face, mask side: {interface:.2e} cm^-3")
print(f"Back-face to peak concentration ratio: {interface / peak:.2e}")
print(f"Margin for concentration ratio 1e-4: {z_conc:.3f} straggles")
print(f"Thickness for concentration ratio 1e-4: {d_conc:.1f} nm")
print(f"T at that thickness: {T_conc:.2e}")
print(f"Slope d ln T / d thickness: {slope:.4f} per nm")
print(f"Thickness per factor 10 in T (local slope): "
      f"{np.log(10) / abs(slope):.1f} nm")
print(f"Gaussian fraction above surface: {above_surface:.2e}")
print(f"Relative change of T from surface cut: {T_cut / TARGET - 1:.1e}")
print(f"T if mask is 5% too thin ({0.95 * d:.1f} nm): {T_thin:.2e}")
print(f"T if projected range is 5% larger: {T_deep:.2e}")
print(f"T if straggle is 10% larger: {T_wide:.2e}")
for skew, kurt, T_shape, z_shape, d_shape in shapes:
    print(f"Pearson IV, skewness {skew:+.1f}, kurtosis {kurt:.1f}: "
          f"T at Gaussian thickness = {T_shape:.1e}")
    print(f"  needed margin {z_shape:.2f} straggles, "
          f"thickness {d_shape:.0f} nm")
print(f"Lateral straggle in silicon (rough input): {s_lat:.0f} nm")
print(f"Distance from edge where stray dose is 1e-4: {reach:.0f} nm")
print("checks complete")
```

Output:

```
Margin z for T = 1e-4: 3.7190 straggles
Margin for T = 1e-02: 2.326 straggles
Margin for T = 1e-03: 3.090 straggles
Margin for T = 1e-04: 3.719 straggles
Margin for T = 1e-05: 4.265 straggles
Lower bound on T at z = 3.715: 1.0141e-04
Upper bound on T at z = 3.725: 9.8057e-05
T at z = 3.72: 9.9611e-05
Projected range in mask (rough input): 300 nm
Straggle in mask (rough input): 70 nm
Implanted dose (input): 1.0e+14 cm^-2
Margin beyond projected range: 260.3 nm
Minimum mask thickness: 560.3 nm = 0.560 um
Transmitted dose: 1.00e+10 cm^-2
Peak concentration in mask: 5.70e+18 cm^-3
Concentration at back face, mask side: 5.65e+15 cm^-3
Back-face to peak concentration ratio: 9.92e-04
Margin for concentration ratio 1e-4: 4.292 straggles
Thickness for concentration ratio 1e-4: 600.4 nm
T at that thickness: 8.86e-06
Slope d ln T / d thickness: -0.0565 per nm
Thickness per factor 10 in T (local slope): 40.7 nm
Gaussian fraction above surface: 9.11e-06
Relative change of T from surface cut: 9.1e-06
T if mask is 5% too thin (532.3 nm): 4.52e-04
T if projected range is 5% larger: 2.29e-04
T if straggle is 10% larger: 3.61e-04
Pearson IV, skewness -1.0, kurtosis 5.2: T at Gaussian thickness = 3.1e-10
  needed margin 2.47 straggles, thickness 473 nm
Pearson IV, skewness +0.5, kurtosis 3.8: T at Gaussian thickness = 1.9e-03
  needed margin 5.48 straggles, thickness 684 nm
Lateral straggle in silicon (rough input): 80 nm
Distance from edge where stray dose is 1e-4: 298 nm
checks complete
```
